# Static-exchange orbitals and the core singlet–triplet splitting in Li⁺ 1s2p

Promote one 1s electron of Li⁺ to 2p. Two spins are now unpaired, and the state is a singlet or a triplet. The task is to find the equation that the excited orbital obeys in each case. At each **Pause**, write down your prediction before reading on.

## Premises and notation

The Hamiltonian is nonrelativistic and free of spin operators. Energies in formulas are in hartree and lengths in bohr. Orbitals are real and orthonormal, and

$$(pq|rs)=\iint \frac{p(\mathbf r)q(\mathbf r)\,r(\mathbf r')s(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d\mathbf r\,d\mathbf r',\qquad J_{pq}=(pp|qq),\quad K_{pq}=(pq|pq).$$

The operators $J_a$ and $K_a$ have matrix elements $\langle p|J_a|q\rangle=(aa|pq)$ and $\langle p|K_a|q\rangle=(pa|aq)$. The one-electron operator $h$ holds the kinetic energy and the nuclear attraction.

Removing one core electron leaves an ion with doubly occupied orbitals $j$ and one singly occupied core orbital $c$. These orbitals are relaxed, meaning optimised for the ion, and then frozen. The ion's energy is

$$E_{\rm ion}=2\sum_j h_{jj}+\sum_{jk}(2J_{jk}-K_{jk})+h_{cc}+\sum_j(2J_{jc}-K_{jc}).$$

The excited electron enters an orbital $v$ orthogonal to $c$ and to all $j$. With $E_0$ the ground-state energy before ionisation, ${\rm IP}=E_{\rm ion}-E_0$. Define

$$g=h+\sum_{j\ne c}(2J_j-K_j),\qquad F_\pm=g+J_c\pm K_c .$$

For Li⁺ the ion is Li²⁺. It has no orbitals $j$, so $g=h$, and $c$ is the hydrogenic 1s orbital for nuclear charge $Z=3$.

**The result to derive:** $F_+$ governs the singlet and $F_-$ the triplet. The excitation energy is ${\rm IP}+\varepsilon_v$. For a common orbital $v$ the splitting is $2K_{cv}$, and $E_S=2E_{\rm mixed}-E_T$, where $E_{\rm mixed}$ is the energy of one determinant with opposite open-shell spins.

## Route 1: determinants and variation

The energy of a determinant is the sum of its $h_{pp}$, plus $J_{pq}$ for every pair of electrons, minus $K_{pq}$ for every pair with parallel spins.

**Pause.** An electron in $v$ meets a closed shell $j$. Which terms appear?

It meets two electrons, one of them with parallel spin, so the terms are $2J_{jv}-K_{jv}$. Together with $h_{vv}$ and summed over $j$, they make $\langle v|g|v\rangle$.

With both open-shell spins up, $c$ and $v$ also exchange:

$$E_T=E_{\rm ion}+\langle v|g|v\rangle+J_{cv}-K_{cv}.$$

This determinant has spin projection 1 from two unpaired electrons, so it is a triplet.

For opposite spins there are two determinants, $D_1=|\dots c{\uparrow}\,v{\downarrow}|$ and $D_2=|\dots c{\downarrow}\,v{\uparrow}|$. Neither has exchange between $c$ and $v$, so both have the energy

$$E_{\rm mixed}=E_{\rm ion}+\langle v|g|v\rangle+J_{cv}.$$

**Pause.** Does the Hamiltonian couple $D_1$ to $D_2$, and with which sign?

They differ in two spin orbitals. In the Slater–Condon rule for that case, the direct integral vanishes because the spins do not match. The exchanged integral survives with a minus sign, so the coupling is $-K_{cv}$. The matrix is

$$\begin{pmatrix}E_{\rm mixed}&-K_{cv}\\-K_{cv}&E_{\rm mixed}\end{pmatrix}.$$

The combination $D_1+D_2$ has energy $E_{\rm mixed}-K_{cv}=E_T$ and is the triplet component with spin projection 0. The combination $D_1-D_2$ is the singlet, with

$$E_S=E_{\rm mixed}+K_{cv}.$$

The trace of the matrix gives $E_S+E_T=2E_{\rm mixed}$, hence $E_S=2E_{\rm mixed}-E_T$. The difference of the eigenvalues gives $E_S-E_T=2K_{cv}$.

Since $J_{cv}=\langle v|J_c|v\rangle$ and $K_{cv}=\langle v|K_c|v\rangle$, both energies have the form

$$E_\pm[v]=E_{\rm ion}+\langle v|F_\pm|v\rangle .$$

**Pause.** What equation makes this stationary for a normalised $v$ orthogonal to the ion's orbitals?

Let $Q$ project out $c$ and all $j$. A Lagrange multiplier $\varepsilon_v$ for the norm gives

$$QF_\pm v=\varepsilon_v v,\qquad Qv=v .$$

Multiplying by $v$ and integrating gives $\langle v|F_\pm|v\rangle=\varepsilon_v$. Therefore

$$E_\pm-E_0=(E_{\rm ion}-E_0)+\varepsilon_v={\rm IP}+\varepsilon_v .$$

In Li⁺, $F_\pm$ is spherically symmetric and turns a p function into a p function. Such a function is orthogonal to 1s, so $Q$ can be dropped there.

## Route 2: projection and spin swap

This route starts from operators and needs neither determinant energies nor a variation. Let $a^\dagger_{p\sigma}$ create an electron in orbital $p$ with spin $\sigma$, and let $E_{pq}=\sum_\sigma a^\dagger_{p\sigma}a_{q\sigma}$. Then

$$H=\sum_{pq}h_{pq}E_{pq}+\tfrac12\sum_{pqrs}(pq|rs)\sum_{\sigma\tau}a^\dagger_{p\sigma}a^\dagger_{r\tau}a_{s\tau}a_{q\sigma}.$$

Project $H$ onto the states with every $j$ doubly occupied, one electron in $c$ and one electron in the virtual orbitals, now labelled $p,q$. Terms among the ion's orbitals alone give $E_{\rm ion}$. An interaction term between the virtual electron and an ion orbital $a$ survives if it leaves the occupation of $a$ unchanged. There are two kinds, and each occurs twice in the sum, which cancels the factor $\tfrac12$:

$$\text{direct: }(aa|pq)\,E_{aa}E_{pq},\qquad
\text{exchange: }(pa|aq)\sum_{\sigma\tau}a^\dagger_{p\sigma}a^\dagger_{a\tau}a_{q\tau}a_{a\sigma}.$$

Anticommutation rewrites the exchange term as

$$-(pa|aq)\sum_{\sigma\tau}\bigl(a^\dagger_{a\tau}a_{a\sigma}\bigr)\bigl(a^\dagger_{p\sigma}a_{q\tau}\bigr).$$

**Pause.** What do these two terms become for a closed shell, $a=j$?

There $E_{jj}=2$, and the projected $a^\dagger_{j\tau}a_{j\sigma}$ equals $\delta_{\sigma\tau}$. The sum is $[2(jj|pq)-(pj|jq)]E_{pq}$, the matrix element of $2J_j-K_j$. Adding $h_{pq}$ produces $g_{pq}$.

For $a=c$, $E_{cc}=1$ and the direct term supplies $J_c$. In the exchange term the spins can change. If $c$ holds spin $\sigma$ and the virtual electron holds $\tau$, the operator leaves $c$ with $\tau$ and the virtual electron with $\sigma$. This is a spin swap $\Pi$. On the virtual orbital space the projected Hamiltonian is therefore

$$H_{\rm proj}=E_{\rm ion}+g+J_c-K_c\,\Pi,\qquad \Pi=\tfrac12+2\,\mathbf s_c\cdot\mathbf s_v ,$$

with spins in units of $\hbar$.

**Pause.** What values does $\Pi$ take?

From $\mathbf s_c\cdot\mathbf s_v=\tfrac12[S(S+1)-\tfrac32]$, the triplet has $\tfrac14$ and $\Pi=1$, while the singlet has $-\tfrac34$ and $\Pi=-1$. Thus

$$H_{\rm proj}=E_{\rm ion}+F_+\ \text{(singlet)},\qquad H_{\rm proj}=E_{\rm ion}+F_-\ \text{(triplet)}.$$

Diagonalising the matrix of $F_\pm$ in the virtual orbitals yields $\varepsilon_v$ and the coefficients of $v$. Subtracting $E_0$ gives ${\rm IP}+\varepsilon_v$.

In the state with $c$ up and $v$ down, the swap produces an orthogonal spin state, so $\langle\Pi\rangle=0$ and the energy is $E_{\rm mixed}=E_{\rm ion}+\langle v|g+J_c|v\rangle$. For the same $v$, the singlet lies $K_{cv}$ above this value and the triplet $K_{cv}$ below it. This again gives $E_S-E_T=2K_{cv}$ and $E_S=2E_{\rm mixed}-E_T$.

## When singlet and triplet have different orbitals

Let $v_S$ and $v_T$ minimise $E_+$ and $E_-$ over the same set of trial orbitals.

**Pause.** Is the splitting then still $2K_{cv}$, and for which orbital?

Minimisation gives $E_+[v_S]\le E_+[v_T]$ and $E_-[v_T]\le E_-[v_S]$. Using each inequality once,

$$2K_{cv_S}\;\le\;E_+[v_S]-E_-[v_T]\;\le\;2K_{cv_T}.$$

The splitting is bracketed by the two exchange values.

## Numbers for Li⁺

Take the trial orbital $v=u(r)Y/r$, with $Y$ a real, normalised p-type angular function and

$$u=\sqrt{\tfrac43\zeta^5}\;r^2e^{-\zeta r},\qquad \tfrac12\le\zeta\le2 .$$

This one-parameter form is an assumed model of the 2p orbital. Its kinetic and nuclear energies add to $\langle h\rangle=\zeta^2/2-Z\zeta/2$. The 1s charge produces the potential

$$J_c(r)=\frac1r-e^{-2Zr}\left(Z+\frac1r\right).$$

Averaging it over $u^2$ gives

$$J_{cv}=\frac{\zeta}{2}-\frac{\zeta^5(3Z+\zeta)}{2(Z+\zeta)^5}.$$

For exchange, the dipole term of $1/|\mathbf r-\mathbf r'|$ survives the angular integration, with weight $\tfrac13$. With $P=2Z^{3/2}re^{-Zr}$,

$$K_{cv}=\frac23\int_0^\infty\!dr\,\frac{P(r)u(r)}{r^2}\int_0^r\!dr'\,r'P(r')u(r')=\frac{28\,Z^3\zeta^5}{3(Z+\zeta)^7}.$$

**Pause.** Which state prefers the larger $\zeta$?

Minimising $\langle F_\pm\rangle=\zeta^2/2-Z\zeta/2+J_{cv}\pm K_{cv}$ gives:

| | singlet | triplet |
|---|---|---|
| $\zeta$ (1/bohr) | 0.9701 | 1.080 |
| $\langle F_\pm\rangle$ (eV) | −13.333 | −14.232 |
| $2K_{cv}$ (eV) | 0.7580 | 1.072 |

The triplet has the larger $\zeta$. Since the mean radius is $5/(2\zeta)$, its orbital is more compact. Each minimum is an upper bound to the lowest p eigenvalue of its $F_\pm$.

The splitting is 0.8995 eV, between the two values in the last row. Using $v_T$ for both spins, $2E_{\rm mixed}-E_T$ places the singlet 0.172 eV above its own minimum.

For IP, model the ground state as 1s² with one common exponent $\eta$. Its energy $\eta^2-2Z\eta+\tfrac58\eta$ is lowest at $\eta=Z-\tfrac5{16}$, where $E_0=-(Z-\tfrac5{16})^2$. With $E_{\rm ion}=-Z^2/2$, IP is 74.09 eV. Adding $\langle F_\pm\rangle$ gives model excitation energies of 60.75 eV for the singlet and 59.86 eV for the triplet.

## What each route assumes

**Both routes** assume a spin-free Hamiltonian, frozen ion orbitals, one singly occupied core orbital, and one excited electron in an orbital orthogonal to the ion.

**Route 1** assumes that $D_1$ and $D_2$ share the same spatial orbital $v$. It takes determinant energies and the coupling from the Slater–Condon rules, and it obtains the orbital equation by requiring stationary energy.

**Route 2** assumes a chosen set of virtual orbitals and restricts $H$ to the states built from them. It uses anticommutation and the spin swap, and the orbital equation follows as a matrix eigenvalue problem. If the virtual set spans every function orthogonal to the ion's orbitals, this problem is the equation $QF_\pm v=\varepsilon_v v$ of Route 1.